# One angle, two unknowns: ellipsometry at a full film period

**Student:** My ellipsometer gives one complex number at one angle and one wavelength,
$$\rho=\frac{r_p}{r_s}=\tan\Psi\,e^{i\Delta}.$$
That is two real readings. My transparent film has two real unknowns, its index $n$ and its thickness $d$. Why should I not get both?

**Lecturer:** Two equations fix two unknowns locally if their gradients are independent. We shall find a thickness at which the gradients are parallel. First, the premises.

- The layers are homogeneous, isotropic and nonmagnetic, with flat, sharp interfaces. Medium 0 is the ambient with index 1, medium 1 the film, medium 2 a semi-infinite substrate.
- Fields vary as $e^{-i\omega t}$, so an absorbing substrate has an index with positive imaginary part.
- The angle of incidence is $\phi$, with $0<\phi<90^\circ$, and the vacuum wavelength is $\lambda$.
- For relative permittivity $\varepsilon_j$, let $q_j=\sqrt{\varepsilon_j-\sin^2\phi}$ with $\mathrm{Re}\,q_j>0$. The film has real $n>\sin\phi$, and I write $q=q_1=\sqrt{n^2-\sin^2\phi}$.
- Set $Z_j=q_j$ for s polarisation and $Z_j=q_j/\varepsilon_j$ for p polarisation.

The amplitude $F$ is the electric field normal to the plane of incidence for s, and the magnetic field normal to that plane for p. This fixes the sign of $r_p$.

## Problem 1: What does the film reflect?

Find the reflection coefficient of the film on its substrate, in terms of the interface coefficients $a=r_{01}$ and $b=r_{12}$.

### Solution

**Lecturer:** Start with one interface, with a wave of unit amplitude arriving from medium $j$ and leaving into medium $k$. Continuity of the tangential fields gives
$$1+r_{jk}=t_{jk},\qquad Z_j(1-r_{jk})=Z_k t_{jk}.$$
Eliminating $t_{jk}$ gives
$$r_{jk}=\frac{Z_j-Z_k}{Z_j+Z_k}.$$
Hence $r_{kj}=-r_{jk}$, and $t_{jk}t_{kj}=(1+r_{jk})(1-r_{jk})=1-r_{jk}^2$.

**Student:** And the film adds a phase for each passage?

**Lecturer:** Yes. One passage gives $\beta=2\pi q d/\lambda$, so a round trip multiplies the amplitude by
$$X=e^{2i\beta}.$$
Part of the wave reflects at the top with amplitude $a$. The rest enters, reflects at the substrate, and leaves after any number of further internal round trips. Each further trip contributes a factor $-abX$. The sum is
$$r=a+(1-a^2)\,bX\sum_{k=0}^{\infty}(-abX)^k=\frac{a+bX}{1+abX}.$$

**Student:** You summed a geometric series without asking whether it converges.

**Lecturer:** Then let us ask. The film is transparent, so $|X|=1$. Since $Z_0$ and $Z_1$ are positive, $|a|<1$. For $|b|<1$ we need $\mathrm{Re}\,Z_2>0$. That is a premise for s. For p, use $\varepsilon_2=q_2^2+\sin^2\phi$:
$$\mathrm{Re}(q_2\varepsilon_2^*)=\mathrm{Re}(q_2)\,\big(|q_2|^2+\sin^2\phi\big)>0,$$
and $q_2/\varepsilon_2$ has a real part of the same sign. So $|abX|<1$ and the series converges.

## Problem 2: When does the film vanish from the reading?

Show that the film leaves $\rho$ at its bare-substrate value whenever $d=mD$, with $m$ a positive integer and
$$D=\frac{\lambda}{2\sqrt{n^2-\sin^2\phi}}.$$

### Solution

**Lecturer:** At $d=mD$ we have $\beta=m\pi$, so $X=1$ and
$$r=\frac{a+b}{1+ab}.$$
Insert the interface coefficients and multiply numerator and denominator by $(Z_0+Z_1)(Z_1+Z_2)$. The numerator becomes
$$(Z_0-Z_1)(Z_1+Z_2)+(Z_1-Z_2)(Z_0+Z_1)=2Z_1(Z_0-Z_2),$$
and the denominator becomes
$$(Z_0+Z_1)(Z_1+Z_2)+(Z_0-Z_1)(Z_1-Z_2)=2Z_1(Z_0+Z_2).$$
The film quantity $Z_1$ cancels:
$$r=\frac{Z_0-Z_2}{Z_0+Z_2}=r_{02}.$$

**Student:** The two polarisations have different $Z_1$. Do they lose the film at the same thickness?

**Lecturer:** They do, because both contain the same $X$, and the cancellation works for any $Z_1$. Therefore $r_p$ and $r_s$ both return to their bare values, and $\rho=\rho_0$, the ratio for the bare substrate. I assume from here on that neither bare coefficient is zero.

**Student:** If the film is invisible, the reading must be insensitive to thickness too.

**Lecturer:** A value can coincide with the bare one while its slope is different from zero. That is the next problem.

## Problem 3: Is the thickness slope zero as well?

Find $\partial\rho/\partial d$ at $d=mD$.

### Solution

**Lecturer:** At fixed $n$, thickness acts through $X$ alone. Differentiate the film formula:
$$\frac{\partial r}{\partial X}=\frac{b(1+abX)-ab(a+bX)}{(1+abX)^2}=\frac{b(1-a^2)}{(1+abX)^2}.$$
Divide by $r$ and set $X=1$. The logarithmic slope for each polarisation is
$$g=\frac{b(1-a^2)}{(a+b)(1+ab)}.$$
Since $\ln\rho=\ln r_p-\ln r_s$,
$$\left.\frac{\partial\rho}{\partial X}\right|_{X=1}=\rho_0\,(g_p-g_s).$$
The phase factor obeys $\partial X/\partial d=(4\pi i q/\lambda)X=(2\pi i/D)X$. At the period this gives
$$\frac{\partial\rho}{\partial d}=\frac{2\pi i}{D}\,\rho_0\,(g_p-g_s).$$

**Student:** So the slope is nonzero if $g_p\ne g_s$. Then the reading does respond when I change the film.

**Lecturer:** It responds to first order. The question is whether it tells you which of the two parameters has changed.

## Problem 4: Are the two gradients independent?

Compare $\partial\rho/\partial n$ with $\partial\rho/\partial d$ at $d=mD$, and find the direction in the $(n,d)$ plane that the linearised reading cannot see.

### Solution

**Lecturer:** Write the reading as $\rho(n,d)=G(n,X(n,d))$. The first argument collects the index that sits in the interface coefficients. The second collects the phase. Then
$$\frac{\partial\rho}{\partial n}=G_n+G_X\frac{\partial X}{\partial n},\qquad \frac{\partial\rho}{\partial d}=G_X\frac{\partial X}{\partial d}.$$

**Student:** And $G_n$ spoils your claim. The index changes both interface reflections, and thickness changes neither.

**Lecturer:** It would, if $G_n$ survived. Problem 2 showed that $G(n,1)=\rho_0$ for every allowed $n$. A function that is constant in $n$ has zero derivative in $n$, so $G_n(n,1)=0$. The changes of the two interface reflections cancel at the period.

What remains is the phase. From $\beta=2\pi qd/\lambda$ and $\partial q/\partial n=n/q$,
$$\frac{\partial\beta}{\partial n}=\frac{2\pi nd}{\lambda q},\qquad \frac{\partial\beta}{\partial d}=\frac{2\pi q}{\lambda}.$$
Hence, at $d=mD$,
$$\frac{\partial\rho}{\partial n}=\frac{nd}{n^2-\sin^2\phi}\,\frac{\partial\rho}{\partial d}.$$

**Student:** Any two complex numbers are proportional to each other, if the second is not zero. Why is this special?

**Lecturer:** Because the factor is real. Picture each derivative as an arrow in the complex plane, with its real and imaginary parts as components. A real factor makes the two arrows parallel. The Jacobian of $(\mathrm{Re}\,\rho,\mathrm{Im}\,\rho)$ with respect to $(n,d)$ then has determinant zero. Its rank is one if $g_p\ne g_s$, and zero if $g_p=g_s$.

For rank one, a small change goes unseen if
$$0=d\rho=\frac{\partial\rho}{\partial d}\left(\frac{n\,d}{n^2-\sin^2\phi}\,\delta n+\delta d\right).$$
The unresolved direction is therefore
$$\boxed{\frac{\delta d}{\delta n}=-\frac{n\,d}{n^2-\sin^2\phi}}\qquad(d=mD).$$

**Student:** What if I fit $\Psi$ and $\Delta$ in place of the real and imaginary parts?

**Lecturer:** Since $\delta(\ln\rho)=\delta(\ln\tan\Psi)+i\,\delta\Delta$, a change with $\delta\rho=0$ has $\delta\Psi=0$ and $\delta\Delta=0$ as well. The blind direction stays the same.

## Problem 5: Can the nonlinear terms rescue the fit?

Decide whether the full function $\rho(n,d)$ separates the parameters that its linearisation confuses at the period.

### Solution

**Student:** This is my best objection. A singular Jacobian is a first-order statement. The function $x^3$ has zero slope at the origin, and still each value of $x^3$ belongs to one real $x$. A nonlinear fit might succeed here too.

**Lecturer:** The objection is sound in general, so we need an argument without linearisation. Keep $m$, $\phi$ and $\lambda$ fixed and follow the curve
$$d_m(n)=\frac{m\lambda}{2\sqrt{n^2-\sin^2\phi}}.$$
At each point of it $X=1$, so Problem 2 gives $\rho=\rho_0$ at each point. The curve is a continuous family of films with one and the same reading. Differentiate it:
$$\frac{d\,d_m}{dn}=-\frac{m\lambda n}{2(n^2-\sin^2\phi)^{3/2}}=-\frac{n\,d_m}{n^2-\sin^2\phi}.$$
The blind direction of Problem 4 is the tangent of this curve.

**Student:** So terms of second and higher order vanish along the curve too.

**Lecturer:** Yes, because $\rho$ is constant on it. A noise-free reading $\rho_0$, together with knowledge of $m$, still leaves the whole curve. What the reading does fix on that curve is the product $qd=m\lambda/2$.

## Problem 6: What happens close to the period?

A complex reading error of size at most $\epsilon$ enters the linearised inversion for $n$ and $d$. Find the largest index error. Then find how fast it grows as $d$ approaches $mD$ if the substrate is transparent and $g_p\ne g_s$.

### Solution

**Student:** My film will miss the period by a few nanometres. Then the determinant may differ from zero and I can invert.

**Lecturer:** Let us see at what price. Solve $\delta\rho=\rho_n\,\delta n+\rho_d\,\delta d$ for real $\delta n$ and $\delta d$, where subscripts denote derivatives. Multiply by $\rho_d^*$ and take imaginary parts. The thickness term becomes $|\rho_d|^2\delta d$, which is real, and drops out:
$$\delta n=\frac{\mathrm{Im}(\rho_d^*\,\delta\rho)}{\mathrm{Im}(\rho_d^*\rho_n)}.$$
The phase of $\delta\rho$ is free, so the largest error is
$$|\delta n|_{\max}=\frac{\epsilon\,|\rho_d|}{|\mathrm{Im}(\rho_d^*\rho_n)|}.$$

**Student:** The denominator vanishes at the period. I would guess that it grows in proportion to the distance from there.

**Lecturer:** For a transparent substrate it starts at second order or higher. Let $\theta=\beta-m\pi$, so that $X=e^{2i\theta}$, and take $\varepsilon_2>\sin^2\phi$ real. Then $a$ and $b$ are real, and reversing $\theta$ conjugates $\rho$. With $\rho=u+iv$, at fixed $n$, $u$ is even in $\theta$ and $v$ is odd.

Use $n$ and $\theta$ as coordinates. The phase part of $\rho_n$ is a real multiple of $\rho_d$, so it contributes nothing to the imaginary part, and
$$\mathrm{Im}(\rho_d^*\rho_n)=\frac{2\pi q}{\lambda}\,\big(u_\theta v_n-v_\theta u_n\big),$$
where the derivatives on the right hold $\theta$ or $n$ fixed. Now count orders:

- $u_\theta$ and $v_n$ are odd in $\theta$, so their product is of order $\theta^2$.
- $u_n$ is even and vanishes at $\theta=0$, so it is of order $\theta^2$.

The denominator is thus of order $\theta^2$ or smaller, while $\rho_d$ tends to a nonzero value. If the $\theta^2$ coefficient is nonzero, halving a small distance from the period multiplies the index error by a factor that tends to four.

**Student:** And if the substrate absorbs?

**Lecturer:** Then the parity argument is lost. We still have $G_n=0$ at $X=1$, so the denominator vanishes at least in proportion to $\theta$. The index error diverges in that case as well.

## Problem 7: A SiOCH low-k film near one period

Take a model SiOCH film at $\lambda=$ 633 nm and $\phi=$ 70°. Its assumed index is 1.40, and the model substrate is transparent with assumed index 3.9. The assumed bound on the reading error is $\epsilon=$ 0.0001. Find the first period, the blind direction there, and the index error for films thicker than the period by 5, 10 and 20 nm. Then test whether a reading at 60° separates two films that look alike at 70°.

### Solution

**Lecturer:** With $q=$ 1.04, the period is
$$D=\frac{\lambda}{2q}=305\ \text{nm}.$$
At this thickness the model gives $\rho=\rho_0=$ −0.189, the bare-substrate value. The film still produces a thickness slope, of magnitude $|\rho_d|=$ 0.00878 per nm.

**Student:** And the blind direction?

**Lecturer:** With $m=1$,
$$\frac{\delta d}{\delta n}=-\frac{nD}{q^2}=−396\ \text{nm per unit index}.$$
Raise the index by 0.020 to 1.42. The tangent then asks for a thickness of 297.1 nm, and the full curve $d_1(n)$ for 297.3 nm.

**Student:** Give me two films that I would have to call equal.

**Lecturer:** Both of these lie on the curve:

| Film | Index | Thickness (nm) |
|---|---|---|
| A | 1.38 | 313 |
| B | 1.42 | 297 |

At 70° both give $\rho_0$. No fit to that reading can prefer one of them.

**Student:** Now my film that misses the period.

**Lecturer:** Put the derivatives of the full film formula into the error formula of Problem 6, with the index held at 1.40:

| Distance above $D$ (nm) | Largest linearised index error |
|---|---|
| 5 | 0.0600 |
| 10 | 0.0150 |
| 20 | 0.00377 |

From 10 nm down to 5 nm the error grows by a factor of 4.00. The $\theta^2$ coefficient is nonzero in this model, so the factor for each halving tends to four nearer the period.

**Student:** Then I want a second angle. Does it see a difference between A and B?

**Lecturer:** Evaluate both films at 60°. Their readings differ by $|\rho_A-\rho_B|=$ 0.0120. This exceeds $2\epsilon$, so two readings that are each wrong by at most $\epsilon$ cannot coincide. The second angle separates A from B.

**Student:** So at 70° and exactly one period, I may report the product $qd$, but not $n$ and $d$ separately.

**Lecturer:** Yes, given that you know the order $m=1$. To split that product you need an independent value of $n$ or $d$, or another reading that varies along the blind curve, as the one at 60° does between A and B.